# Quantised pumping in an interacting, disordered ring

**Problem.** Bosons on a ring with a boundary twist $\theta$ are driven slowly through a closed cycle, and the ground state stays unique and gapped. (a) Express the pumped number through the curvature of the many-body ground state. (b) Show that the twist average of the curvature integral is an integer. (c) Show that the integral at any one twist differs from this integer by an amount exponentially small in the length of the ring. (d) Evaluate it for a model of rubidium atoms at half filling of a superlattice.

## Premises and conventions

The ring has an even number $L$ of sites and holds $N$ bosons. Lengths are counted in sites. Each site holds at most $n_{\max}$ bosons, with $n_{\max}$ independent of $L$. The operators $b_j$ and $b_j^\dagger$ are projected onto these occupations, so they are bounded and obey $[n_j,b_j]=-b_j$. The Hamiltonian is

$$H(\theta,\varphi)=-\sum_{j=1}^{L-1}J_j\left(b_{j+1}^\dagger b_j+\text{h.c.}\right)-J_L\left(e^{-i\theta}b_1^\dagger b_L+\text{h.c.}\right)+\sum_{j=1}^{L}\left[\varepsilon_jn_j+\frac{U_j}{2}n_j(n_j-1)\right].\tag{1}$$

The twist sits on the bond $(L,1)$. Transport towards increasing $j$ counts as positive.

**P1 (locality).** The real parameters $J_j$, $\varepsilon_j$, $U_j$ are smooth, $2\pi$-periodic functions of the pump phase $\varphi$. They and their first derivatives are bounded independently of $j$ and $L$. They may vary from site to site in any way, which includes disorder.

**P2 (gap).** In the $N$-particle sector write $H|n\rangle=E_n|n\rangle$. For all $\theta$ and $\varphi$ the ground state $|0\rangle$ is unique and $E_n-E_0\ge\Delta>0$ for $n\ne0$, with $\Delta$ independent of $L$.

**P3 (slow cycle).** The phase $\varphi$ is a fixed smooth function of $t/T$ that runs from $0$ to $2\pi$ during the period $T$, with all derivatives vanishing at both ends. The twist is held constant, and the system starts in $|0\rangle$. The limit $T\to\infty$ is taken at fixed $L$.

## (a) Pumped number and curvature

**Step 1. The current.** Let $H_L$ be the term of (1) on the bond $(L,1)$. Its contribution to $dn_1/dt$ is the particle current $I$ through that bond. Since $[b_1^\dagger b_L,n_1]=-b_1^\dagger b_L$,

$$I=\frac{i}{\hbar}[H_L,n_1]=\frac{iJ_L}{\hbar}\left(e^{-i\theta}b_1^\dagger b_L-e^{i\theta}b_L^\dagger b_1\right)=\frac1\hbar\,\partial_\theta H.\tag{2}$$

The number carried through the bond in one cycle is

$$\mathcal N(\theta)=\int_0^T\langle\Psi(t)|I|\Psi(t)\rangle\,dt,$$

where $|\Psi(t)\rangle$ solves the Schrödinger equation. The integration time is $T$, so the state is needed through order $1/T$.

**Step 2. The state to first order.** Under P1–P3 the adiabatic theorem gives an expansion in $1/T$ whose coefficients, apart from an overall phase, are smooth functions of $t/T$:

$$|\Psi\rangle=e^{i\alpha(t)}\Big(|0\rangle+\sum_{n\ne0}c_n|n\rangle+O(T^{-2})\Big),\qquad c_n=O(T^{-1}).$$

Insert this in $i\hbar\,\partial_t|\Psi\rangle=H|\Psi\rangle$. Order zero gives $-\hbar\dot\alpha=E_0$. The time derivative of the first-order correction is of order $T^{-2}$, so the projection on $\langle n|$ at first order reads $i\hbar\langle n|\partial_t0\rangle+E_0c_n=E_nc_n$. Hence

$$c_n=\frac{i\hbar\,\langle n|\partial_t0\rangle}{E_n-E_0}.\tag{3}$$

**Step 3. The mean current.** Differentiate $H|0\rangle=E_0|0\rangle$ with respect to $\lambda=\theta$ or $\varphi$ and project on $\langle0|$ and on $\langle n|$:

$$\langle0|\partial_\lambda H|0\rangle=\partial_\lambda E_0,\qquad\langle n|\partial_\lambda H|0\rangle=-(E_n-E_0)\langle n|\partial_\lambda0\rangle\quad(n\ne0).\tag{4}$$

With (2), (3) and (4) the energy denominators cancel:

$$\langle I\rangle=\frac{\partial_\theta E_0}{\hbar}+\frac2\hbar\operatorname{Re}\sum_{n\ne0}\langle0|\partial_\theta H|n\rangle c_n+O(T^{-2})=\frac{\partial_\theta E_0}{\hbar}+2\operatorname{Im}\sum_{n\ne0}\langle\partial_\theta0|n\rangle\langle n|\partial_t0\rangle+O(T^{-2}).$$

Normalisation makes $\langle\partial_\theta0|0\rangle$ and $\langle0|\partial_t0\rangle$ imaginary. Their product is real, so the term $n=0$ may be added to the sum. Completeness then turns the second term into the $(\theta,t)$ curvature $2\operatorname{Im}\langle\partial_\theta0|\partial_t0\rangle=\dot\varphi F$, where

$$F(\theta,\varphi)=2\operatorname{Im}\langle\partial_\theta0|\partial_\varphi0\rangle=\partial_\varphi\mathcal A_\theta-\partial_\theta\mathcal A_\varphi,\qquad\mathcal A_\lambda=i\langle0|\partial_\lambda0\rangle.\tag{5}$$

A change of phase of $|0\rangle$ adds a gradient to $\mathcal A$ and leaves $F$ unchanged. By (4), an equivalent form is

$$F=2\operatorname{Im}\sum_{n\ne0}\frac{\langle0|\partial_\theta H|n\rangle\langle n|\partial_\varphi H|0\rangle}{(E_n-E_0)^2}.\tag{6}$$

**Step 4. One cycle.** Integration over time gives

$$\mathcal N(\theta)=\frac1\hbar\int_0^T\partial_\theta E_0\,dt+Q(\theta)+O(T^{-1}),\qquad Q(\theta)=\int_0^T\dot\varphi F\,dt=\int_0^{2\pi}F\,d\varphi.\tag{7}$$

The first term is the persistent current of the ground state integrated over time, and it is proportional to $T$. The second term, the pumped number $Q$, depends on the path in parameter space and not on the speed along it.

In the occupation basis $H(-\theta,\varphi)$ is the complex conjugate of $H(\theta,\varphi)$. Thus $E_0$ is even in $\theta$ as well as $2\pi$-periodic, and the persistent term vanishes at $\theta=0$ and $\theta=\pi$.

As $T\to\infty$, each $\langle n_j\rangle$ returns to its initial value at the end of the cycle. By particle conservation the same number then passes through every bond.

## (b) The twist average is an integer

Define

$$C=\frac1{2\pi}\int_0^{2\pi}Q(\theta)\,d\theta=\frac1{2\pi}\int_0^{2\pi}\!\!\int_0^{2\pi}F\,d\theta\,d\varphi.\tag{8}$$

By P1 and P2 the ground-state projector is smooth in $\theta$ and $\varphi$. The square $[0,2\pi]^2$ is contractible, so $|0(\theta,\varphi)\rangle$ can be chosen smooth on it. The Hamiltonian is the same on opposite edges and its ground state is unique. The states on opposite edges therefore differ by smooth phases:

$$|0(2\pi,\varphi)\rangle=e^{i\chi_1(\varphi)}|0(0,\varphi)\rangle,\qquad|0(\theta,2\pi)\rangle=e^{i\chi_2(\theta)}|0(\theta,0)\rangle.$$

From the definition of $\mathcal A$,

$$\mathcal A_\varphi(2\pi,\varphi)-\mathcal A_\varphi(0,\varphi)=-\chi_1'(\varphi),\qquad\mathcal A_\theta(\theta,2\pi)-\mathcal A_\theta(\theta,0)=-\chi_2'(\theta).$$

Integrating (5) over the square gives

$$2\pi C=[\chi_1(2\pi)-\chi_1(0)]-[\chi_2(2\pi)-\chi_2(0)].$$

The corner state $|0(2\pi,2\pi)\rangle$ can be reached from $|0(0,0)\rangle$ by way of either neighbouring corner. One route gives the phase $\chi_1(2\pi)+\chi_2(0)$ and the other gives $\chi_2(2\pi)+\chi_1(0)$. Both describe the same vector, so they differ by a multiple of $2\pi$. Their difference is $2\pi C$, and therefore

$$C\in\mathbb Z.\tag{9}$$

This integer is the Chern number of the many-body ground state on the $(\theta,\varphi)$ torus.

## (c) Independence of the twist

The proof moves the twist to the far side of the ring, writes $F$ as the mean of an operator near the bond $(L,1)$, and shows that such a mean depends exponentially weakly on the distant twist. In Steps 1–5 we set $\hbar=1$. The sign $\lesssim$ means "at most, up to a factor that is independent of $\theta$ and $\varphi$ and grows no faster than a power of $L$".

**Step 1. Move the twist.** Let $R=\exp\big(i\theta\sum_{j=1}^{L/2}n_j\big)$ and $\tilde H=RHR^\dagger$. The transformation multiplies $b_j^\dagger$ by $e^{i\theta}$ for $j\le L/2$. It removes the phase from the bond $(L,1)$ and puts it on the opposite bond $(L/2,L/2+1)$. Define

$$A=R(\partial_\theta H)R^\dagger=iJ_L\left(b_1^\dagger b_L-b_L^\dagger b_1\right),\qquad B=\partial_\varphi\tilde H,\qquad V=\partial_\theta\tilde H.$$

The operator $A$ acts on the bond $(L,1)$ and contains no $\theta$. The operator $V$ acts on the opposite bond. The operator $B$ is a sum of site and bond terms, with $\|B\|$ at most proportional to $L$.

From here on, matrix elements and means refer to the eigenstates of $\tilde H$, and $\omega_n=E_n-E_0$. Since $R$ does not depend on $\varphi$, we have $B=R(\partial_\varphi H)R^\dagger$, and (6) becomes

$$F=2\sum_{n\ne0}\frac{\operatorname{Im}(A_{0n}B_{n0})}{\omega_n^2}.\tag{10}$$

For a Hermitian operator $X$ that contains no $\theta$, equation (4) applied to $\tilde H$ gives

$$\partial_\theta\langle X\rangle=-2\sum_{n\ne0}\frac{\operatorname{Re}(X_{0n}V_{n0})}{\omega_n}.\tag{11}$$

**Step 2. Replace the denominators by a time integral.** For a time $\tau$ to be chosen below, define

$$g(s)=\frac1{\sqrt{2\pi}}\int_0^\tau e^{-s^2/2u^2}\,du,\qquad g'(s)=-\tfrac12\operatorname{sgn}(s)\operatorname{erfc}\frac{|s|}{\sqrt2\,\tau}.$$

The derivative follows from the substitution $w=|s|/u$. The integrand is largest at $u=\tau$, and $\operatorname{erfc}x\le e^{-x^2}$ for $x\ge0$, so

$$0\le g(s)\le\frac{\tau}{\sqrt{2\pi}}\,e^{-s^2/2\tau^2},\qquad|g'(s)|\le\tfrac12e^{-s^2/2\tau^2}.\tag{12}$$

Doing the Gaussian integral over $s$ first gives the Fourier transform

$$\hat g(\omega)=\int_{-\infty}^{\infty}g(s)e^{-i\omega s}\,ds=\int_0^\tau u\,e^{-\omega^2u^2/2}\,du=\frac{1-e^{-\omega^2\tau^2/2}}{\omega^2}.$$

The transform of $g'$ is $i\omega\hat g(\omega)$.

At fixed $\theta$ and $\varphi$ let $X(s)=e^{i\tilde Hs}Xe^{-i\tilde Hs}$. For Hermitian $X$ and $Y$, with $z_n=X_{0n}Y_{n0}$,

$$\langle[X(s),Y]\rangle=\sum_{n\ne0}\left(z_ne^{-i\omega_ns}-z_n^*e^{i\omega_ns}\right).$$

Multiply by $g$ or by $g'$ and integrate, using that $\hat g$ is even:

$$-i\int g\,\langle[X(s),Y]\rangle\,ds=2\sum_{n\ne0}\hat g(\omega_n)\operatorname{Im}z_n,\qquad i\int g'\,\langle[X(s),Y]\rangle\,ds=-2\sum_{n\ne0}\omega_n\hat g(\omega_n)\operatorname{Re}z_n.$$

By P2, $\hat g(\omega_n)$ differs from $1/\omega_n^2$ by at most $e^{-\Delta^2\tau^2/2}/\Delta^2$, and $\omega_n\hat g(\omega_n)$ differs from $1/\omega_n$ by at most $e^{-\Delta^2\tau^2/2}/\Delta$. The Cauchy–Schwarz inequality gives $\sum_n|z_n|\le\|X\|\|Y\|$. Comparison with (10) and (11) then yields

$$\Big|F+i\int g\,\langle[A(s),B]\rangle\,ds\Big|\lesssim e^{-\Delta^2\tau^2/2},\tag{13}$$

$$\Big|\partial_\theta\langle X\rangle-i\int g'\,\langle[X(s),V]\rangle\,ds\Big|\lesssim\|X\|\,e^{-\Delta^2\tau^2/2}.\tag{14}$$

**Step 3. Use locality.** By P1, $\tilde H$ is a sum of bounded terms of finite range, which is the condition for the Lieb–Robinson bound. That theorem supplies positive constants $\mu$ and $v$, independent of $L$, $\theta$ and $\varphi$, such that

$$\|[X(s),Y]\|\lesssim\|X\|\|Y\|\,e^{-\mu(\ell-v|s|)},\qquad\|X(s)-X_\ell(s)\|\lesssim\|X\|\,e^{-\mu(\ell-v|s|)}.\tag{15}$$

In the first form the supports of $X$ and $Y$ are at least a distance $\ell$ apart. In the second, $X_\ell(s)$ is evolved with those terms of $\tilde H$ that lie within a distance $\ell$ of the support of $X$. Changing $\ell$ by a few sites changes the constant factor and not the exponent.

Choose

$$\ell=\frac L4,\qquad s_0=\frac{\ell}{2v},\qquad\tau^2=\frac{s_0}{\Delta}.$$

Integrate either norm in (15) against $g$ or $|g'|$, and split the integral at $|s|=s_0$. For $|s|\le s_0$ the exponential in (15) is at most $e^{-\mu L/8}$. For $|s|>s_0$ the norms are at most $2\|X\|\|Y\|$ and $2\|X\|$, and by (12) the weight of the tails is $\lesssim e^{-s_0^2/2\tau^2}$. The choice of $\tau$ makes this exponent equal to the one in (13) and (14):

$$\frac{s_0^2}{2\tau^2}=\frac{\Delta^2\tau^2}{2}=\frac{\Delta L}{16v}.$$

For operators of norm $\lesssim1$, each of these errors is therefore $\lesssim\eta$, where, with $\hbar$ restored,

$$\eta=e^{-L/\xi_0},\qquad\xi_0=\max\left(\frac8\mu,\ \frac{16\hbar v}{\Delta}\right).\tag{16}$$

**Step 4. The curvature is a local mean.** Replace $A(s)$ by $A_\ell(s)$ in (13). By Step 3,

$$|F-\langle O\rangle|\lesssim\eta,\qquad O=-i\int g(s)\,[A_\ell(s),B]\,ds.\tag{17}$$

The operator $A_\ell(s)$ is built from terms within $L/4$ of the bond $(L,1)$, and these contain no $\theta$. It commutes with every term of $B$ outside that region, including the twisted one. Hence $O$ is Hermitian, contains no $\theta$, has $\|O\|\lesssim1$, and is separated from the twisted bond by $L/4$, up to a few sites.

**Step 5. A local mean is insensitive to the twist.** Put $X=O$ in (14). The first form of (15) applies to $[O(s),V]$, and Step 3 gives $|\partial_\theta\langle O\rangle|\lesssim\eta$. Integrate over the twist and use (17) at both ends:

$$|F(\theta,\varphi)-F(\theta',\varphi)|\lesssim\eta\qquad\text{for all }\theta,\theta'\in[0,2\pi].$$

Integration over $\varphi$ and averaging over $\theta'$ give $|Q(\theta)-C|\lesssim\eta$.

The same argument with $X=A$ bounds the persistent current. By (4), $\langle A\rangle=\partial_\theta E_0$, so this quantity varies with $\theta$ by an amount $\lesssim\eta$. Its twist average is zero because $E_0$ is periodic. Hence $|\partial_\theta E_0|\lesssim\eta$, and the first term of (7) is $\lesssim T\eta$ at any twist.

**Result.** A power of $L$ times $e^{-L/\xi_0}$ is $O(e^{-L/\xi})$ for any $\xi>\xi_0$. Under P1–P3,

$$\boxed{Q(\theta)=\int_0^T2\operatorname{Im}\langle\partial_\theta0|\partial_t0\rangle\,dt=C+O(e^{-L/\xi}),\qquad C\in\mathbb Z.}\tag{18}$$

At $\theta=0$ and $\theta=\pi$, $Q$ is the whole transported number in the limit $T\to\infty$. At other twists it is what remains after the persistent term in (7) is subtracted.

The derivation used neither translation invariance nor weak interactions. If the interactions or the disorder are changed continuously while P1 and P2 hold, $F$ changes continuously, and so does $C$ by (8). A continuous integer is constant, so $C$ keeps its value as long as the gap stays open.

## (d) Rubidium atoms at half filling of a superlattice

**Model.** Represent the atoms by hard-core bosons, an assumed limit of strong repulsion with $n_{\max}=1$. The ring has $M=L/2$ double wells and $N=M$ atoms. The cycle is

$$J_j=J+(-1)^{j+1}\delta\cos\varphi,\qquad\varepsilon_j=(-1)^{j+1}\,2\delta\sin\varphi,\qquad r=\frac\delta J,\quad0<r<1.$$

The assumed parameters are $J/h$ = 200 Hz and $\delta/h$ = 100 Hz, so that $r$ = 0.50. All numbers below belong to this model.

**Gap.** The Jordan–Wigner transformation $b_j=a_j\exp(i\pi\sum_{l<j}n_l)$ turns (1) into a Hamiltonian of free fermions $a_j$. On the closing bond $b_1^\dagger b_L=(-1)^{N-1}a_1^\dagger a_L$, so the fermions have the twist $\theta+\pi(M-1)$. Their orbitals in the double well $x=1,\dots,M$ are $e^{ikx}u(k)/\sqrt M$, with

$$k_m=\frac{\theta+\pi(M-1)+2\pi m}{M},\qquad m=0,\dots,M-1.$$

The two-component vector $u$ (odd site, even site) is an eigenvector of $\mathbf d\cdot\boldsymbol\sigma$, where $\boldsymbol\sigma$ denotes the Pauli matrices. With $J_\pm=J\pm\delta\cos\varphi$,

$$\mathbf d=\left(-J_+-J_-\cos k,\ -J_-\sin k,\ 2\delta\sin\varphi\right),\qquad|\mathbf d|^2=4J^2\left[r^2+(1-r^2\cos^2\varphi)\cos^2\frac k2\right].$$

The levels are $\pm|\mathbf d|$, and $|\mathbf d|\ge2\delta$. The $M$ particles fill the lower band. This gapped state with one atom per double well is the Mott insulator of the model. P2 holds for every $L$ with $\Delta=4\delta$, that is, $\Delta/h$ = 400 Hz.

**Curvature.** The connection of a Slater determinant is the sum of the connections of its orbitals, and $\partial_\theta k_m=1/M$. The derivative of the factor $e^{ikx}$ adds to the curvature a term proportional to $\operatorname{Re}\langle u|\partial_\varphi u\rangle$, which is zero. Therefore

$$Q(\theta)=\frac1M\sum_{m=0}^{M-1}q(k_m),\qquad q(k)=\int_0^{2\pi}f(k,\varphi)\,d\varphi,\qquad f=2\operatorname{Im}\langle\partial_ku|\partial_\varphi u\rangle.\tag{19}$$

If $\mathbf d$ has polar angle $\vartheta$ and azimuth $\beta$, the lower eigenvector is $u=(e^{-i\beta}\sin\frac\vartheta2,\,-\cos\frac\vartheta2)$, and $2\operatorname{Im}\langle\partial_\vartheta u|\partial_\beta u\rangle=-\frac12\sin\vartheta$. So $f$ is $-\frac12$ times the oriented area element swept by $\mathbf d/|\mathbf d|$:

$$f=-\frac{\mathbf d\cdot(\partial_k\mathbf d\times\partial_\varphi\mathbf d)}{2|\mathbf d|^3}=\frac{r\,(1-r\cos\varphi)\left(r\sin^2\frac k2-\cos\varphi\cos^2\frac k2\right)}{4\left[r^2+(1-r^2\cos^2\varphi)\cos^2\frac k2\right]^{3/2}}.\tag{20}$$

**Chern number.** As $\theta$ runs through $2\pi$, the $k_m$ together sweep the Brillouin zone once, so $C=\frac1{2\pi}\iint f\,dk\,d\varphi$. Each covering of the unit sphere contributes $\pm1$, with the sign of $f$. The coverings are counted by the points at which $\mathbf d$ points along the positive $z$ axis. There is one such point, $k=\pi$ and $\varphi=\pi/2$, and there $f=1/(4r)>0$. Hence $C=1$: averaged over the twist, one atom passes each bond per adiabatic cycle.

Now add static site energies of modulus at most $W$. By Weyl's inequality each single-particle level moves by at most $W$, so the gap is at least $4\delta-2W$. It stays open while the disorder is switched on, provided $W<2\delta$. For an assumed $W/h$ = 50 Hz the gap divided by $h$ is at least 300 Hz, and $C=1$ for every such disorder pattern.

**Finite rings without disorder.** Insert the Fourier series $q(k)=\sum_nq_ne^{ink}$ in (19). The sum over $m$ keeps the harmonics with $n=pM$, and $q_0=C=1$:

$$Q(\theta)=1+\sum_{p\ne0}q_{pM}\,e^{ip[\theta+\pi(M-1)]}.$$

The bracket in (20) vanishes at $k=\pi\pm i\kappa$, where $\sinh(\kappa/2)=r/\sqrt{1-r^2\cos^2\varphi}\ge r$. Thus $q(k)$ is analytic for $|\operatorname{Im}k|<2\operatorname{arsinh}r$. Shifting the contour of the Fourier integral shows that $q_n$ decays exponentially in $|n|$ at any rate below $2\operatorname{arsinh}r$. Since $M=L/2$, equation (18) holds in this model for every $\xi$ greater than

$$\xi_*=\frac1{\operatorname{arsinh}r},$$

which is 2.08 sites.

Numerical integration of (19) and (20) at the two twists without persistent current gives:

| $L$ | atoms | $Q(0)-1$ | $Q(\pi)-1$ |
|---|---|---|---|
| 8 | 4 | −0.0923 | 0.0968 |
| 16 | 8 | −0.00223 | 0.00224 |
| 24 | 12 | −4.85 × 10⁻⁵ | 4.85 × 10⁻⁵ |
| 32 | 16 | −1.02 × 10⁻⁶ | 1.02 × 10⁻⁶ |

On each of these rings the pumped number depends on the twist, and $Q(0)$ and $Q(\pi)$ lie on opposite sides of the integer. The ratio of the last two values of $Q(0)-1$ corresponds to a decay length of 2.07 sites, to be compared with $\xi_*$ = 2.08 sites. On the untwisted ring of 32 sites, one adiabatic cycle carries 0.9999990 atoms through each bond, and the twist average is $C=1$.